# Bounding the Resistance of a Symmetric Strip of Varying Width: a numerical check

```python
"""
Result under test: a flat strip |y| < w(x)/2, 0 < x < L, with insulated edges,
straight equipotential ends and sheet resistance Rs has a resistance R with
    integral dx/w  <=  R/Rs  <=  U = integral (1 + w'^2/12)/w dx.
If w' = 0 at both ends, also R/Rs >= U^2/(U + D), where
    D = integral w^5 (q')^2/720 dx and q = w'/w^2.
For a centreline y = c(x) the upper integrand becomes (1 + c'^2 + w'^2/12)/w.
Resistances divided by Rs are called "squares".
A shape function returns w, w', w'', c' at given x.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as const


def bound_integrals(shape, length, nodes=200):
    """Lower integral, symmetric upper integral U, remainder D,
    upper integral with centreline, and potential drop of the refined field."""
    s, weight = leggauss(nodes)
    x, weight = length * (s + 1) / 2, weight * length / 2
    w, dw, ddw, dc = shape(x)
    dq = ddw / w**2 - 2 * dw**2 / w**3
    lower = weight @ (1 / w)
    upper = weight @ ((1 + dw**2 / 12) / w)
    remainder = weight @ (w**5 * dq**2 / 720)
    upper_wavy = weight @ ((1 + dc**2 + dw**2 / 12) / w)
    drop = weight @ (1 / w - w**2 * dq / 24)
    return lower, upper, remainder, upper_wavy, drop


def basis(s, count, vanishing):
    """Polynomials on [-1, 1] and their derivatives, optionally zero at the ends."""
    values, slopes = [], []
    for n in range(count):
        p = Legendre.basis(n)
        if vanishing:
            p = p * Legendre([2 / 3, 0, -2 / 3])
        values.append(p(s))
        slopes.append(p.deriv()(s))
    return np.array(values).T, np.array(slopes).T


def solve_strip(shape, length, nx=14, ny=9):
    """Squares from below (potential) and from above (stream function)."""
    sx, wx = leggauss(40)
    se, we = leggauss(24)
    w, dw, _, dc = shape(length * (sx + 1) / 2)
    eta = se / 2                       # eta = (y - c)/w
    w2 = w[:, None]
    shear = (dc[:, None] + eta[None, :] * dw[:, None]) / w2
    root = np.sqrt(w2 * (wx * length / 2)[:, None] * (we / 2)[None, :])

    def least_energy(along_vanishes, across_vanishes, start_x, start_eta):
        fx, dfx = basis(sx, nx, along_vanishes)
        fe, dfe = basis(se, ny, across_vanishes)
        part_x = np.einsum('im,jn->ijmn', dfx * 2 / length, fe)
        part_e = np.einsum('im,jn->ijmn', fx, 2 * dfe)
        gx = root[..., None, None] * (part_x - shear[..., None, None] * part_e)
        gy = root[..., None, None] * part_e / w2[..., None, None]
        matrix = np.concatenate([gx.reshape(-1, nx * ny), gy.reshape(-1, nx * ny)])
        start = np.concatenate([(root * (start_x - shear * start_eta)).ravel(),
                                (root * start_eta / w2).ravel()])
        coef = np.linalg.lstsq(matrix, -start, rcond=None)[0]
        return np.sum((start + matrix @ coef)**2)

    conductance = least_energy(True, False, 1 / length, 0.0)
    resistance = least_energy(False, True, 0.0, 1.0)
    return 1 / conductance, resistance


# ---- Symbolic checks of the trial fields ----
x, y, e = sp.symbols('x y e', real=True)
W = sp.Function('w', positive=True)(x)
C = sp.Function('c', real=True)(x)
jx = 1 / W
jy = (C.diff(x) + (y - C) * W.diff(x) / W) / W
assert sp.simplify(jx.diff(x) + jy.diff(y)) == 0
for side in (1, -1):
    edge = C + side * W / 2
    assert sp.simplify((jy / jx).subs(y, edge) - edge.diff(x)) == 0
loss = sp.integrate(sp.expand((jx**2 + jy**2).subs(y, C + W * e) * W),
                    (e, -sp.Rational(1, 2), sp.Rational(1, 2)))
assert sp.simplify(loss - (1 + C.diff(x)**2 + W.diff(x)**2 / 12) / W) == 0
Q = W.diff(x) / W**2
ex = 1 / W + (y**2 / 2 - W**2 / 24) * Q.diff(x)
ey = y * Q
assert sp.simplify(ex.diff(y) - ey.diff(x)) == 0
energy = sp.integrate(sp.expand((ex**2 + ey**2).subs(y, W * e) * W),
                      (e, -sp.Rational(1, 2), sp.Rational(1, 2)))
claimed = (1 + W.diff(x)**2 / 12) / W + W**5 * Q.diff(x)**2 / 720
assert sp.simplify(energy - claimed) == 0


# ---- Strips with exactly known resistance: z = s + b sin(k s) ----
def mapped_strip(kv, modulation=0.3, v=0.5):
    """Image of the rectangle 0 < Re s < pi/k, |Im s| < v; b k = modulation."""
    k = kv / v
    b = modulation / k
    ch, sh = np.cosh(kv), np.sinh(kv)

    def shape(xx):
        u = np.array(xx, dtype=float)
        for _ in range(60):
            u = u - (u + b * np.sin(k * u) * ch - xx) / (1 + b * k * np.cos(k * u) * ch)
        assert np.max(np.abs(u + b * np.sin(k * u) * ch - xx)) < 1e-11
        x1 = 1 + b * k * np.cos(k * u) * ch
        x2 = -b * k**2 * np.sin(k * u) * ch
        y1 = -b * k * np.sin(k * u) * sh
        y2 = -b * k**2 * np.cos(k * u) * sh
        width = 2 * (v + b * np.cos(k * u) * sh)
        return width, 2 * y1 / x1, 2 * (y2 * x1 - y1 * x2) / x1**3, 0 * u
    length = np.pi / k
    return shape, length, length / (2 * v)


print("Strips with exactly known resistance (all in squares)")
print("k*v     lower      refined    exact      upper")
fractions = []
for kv in (1.0, 0.5, 0.25, 0.125):
    shape, length, exact = mapped_strip(kv)
    low, up, rem, _, _ = bound_integrals(shape, length)
    refined = up**2 / (up + rem)
    assert low < refined < exact < up
    fractions.append((up - exact) / (up - low))
    print(f"{kv:5.3f} {low:10.6f} {refined:10.6f} {exact:10.6f} {up:10.6f}")
    if kv == 1.0:
        below, above = solve_strip(shape, length)
        assert abs(below / exact - 1) < 1e-5 and abs(above / exact - 1) < 1e-5
        print(f"solver on the first strip: {below:.7f} to {above:.7f} squares")
print("(upper-exact)/(upper-lower):", " ".join(f"{f:.5f}" for f in fractions))
assert 3.5 < fractions[2] / fractions[3] < 4.5   # fraction falls as (k*v)^2 at small k*v


# ---- Linear taper: w' is not zero at the electrodes ----
def taper(xx):
    return 1 + 0.5 * xx, 0.5 + 0 * xx, 0 * xx, 0 * xx


t_low, t_up, t_rem, _, _ = bound_integrals(taper, 2.0)
t_below, t_above = solve_strip(taper, 2.0)
t_refined = t_up**2 / (t_up + t_rem)
assert t_above - t_below < 1e-3
assert t_low < t_below and t_above < t_up
assert t_above < t_refined                       # refined bound needs w' = 0 at ends
print("Taper, width 1 to 2 over length 2 (squares)")
print(f"lower {t_low:.5f}, solver {t_below:.5f} to {t_above:.5f}, upper {t_up:.5f}")
print(f"refined formula, not valid here: {t_refined:.5f}")

# ---- Titanium line; material inputs are rough typical values ----
w0, amp, period, line_length, thick = 40.0, 8.0, 100.0, 1000.0, 20.0   # nm
resistivity = 80.0                                                    # uOhm cm
rho = resistivity * const.micro * const.centi                         # Ohm m
Rs = rho / (thick * const.nano)
k = 2 * np.pi / period
half = period / 2
copies = line_length / half


def rough_line(one_edge):
    def shape(xx):
        dw = -amp * k * np.sin(k * xx)
        return (w0 + amp * np.cos(k * xx), dw, -amp * k**2 * np.cos(k * xx),
                dw / 2 if one_edge else 0 * xx)
    return shape


low, up, rem, _, drop = bound_integrals(rough_line(False), half)
assert abs(drop / up - 1) < 1e-10
root = np.sqrt(w0**2 - amp**2)
closed_low = half / root
closed_slope = half * k**2 * (w0 - root) / 12
assert abs(low / closed_low - 1) < 1e-10
assert abs((up - low) / closed_slope - 1) < 1e-9
below, above = solve_strip(rough_line(False), half)
assert above / below - 1 < 1e-5
refined = up**2 / (up + rem)
assert low < refined < below and above < up
one_below, one_above = solve_strip(rough_line(True), half)
_, _, _, one_upper, _ = bound_integrals(rough_line(True), half)
assert one_above / one_below - 1 < 1e-4
assert one_below > up and one_above < one_upper  # symmetry is needed

scale = Rs * copies
R_straight = Rs * line_length / w0
R_low, R_ref, R_up = scale * low, scale * refined, scale * up
R_true = scale * (below + above) / 2
R_one = scale * (one_below + one_above) / 2
print("Titanium line, inputs")
print(f"mean width {w0:.0f} nm, width amplitude {amp:.0f} nm, period {period:.0f} nm")
print(f"length {line_length:.0f} nm, thickness {thick:.0f} nm")
print(f"resistivity (rough) {resistivity:.0f} uOhm cm, sheet resistance {Rs:.2f} Ohm")
print(f"largest |w'| {amp * k:.4f}, k times mean width {k * w0:.3f}")
print("Titanium line, results")
print(f"straight line of mean width  {R_straight:.2f} Ohm")
print(f"lower bound                  {R_low:.2f} Ohm = {copies * low:.4f} squares")
print(f"refined lower bound          {R_ref:.2f} Ohm")
print(f"computed resistance          {R_true:.2f} Ohm = {R_true / Rs:.4f} squares")
print(f"upper bound                  {R_up:.2f} Ohm = {copies * up:.4f} squares")
print(f"slope term (upper - lower)   {R_up - R_low:.2f} Ohm")
print(f"remainder D times Rs         {scale * rem:.2f} Ohm")
print(f"gap of bounds / lower bound  {100 * (up / low - 1):.2f} %")
print(f"position of R between bounds {(R_true - R_low) / (R_up - R_low):.3f}")
print(f"same w(x), one rough edge    {R_one:.2f} Ohm")
print(f"its own upper bound          {scale * one_upper:.2f} Ohm")

# ---- Sizes of some neglected effects, from rough inputs; edge oxidation is not included ----
rho_lambda = 1e-15                    # Ohm m^2, resistivity times mean free path
mean_free_path = rho_lambda / rho / const.nano
s, weight = leggauss(100)
w_nodes = rough_line(False)(half * (s + 1) / 2)[0]
inverse_square = (weight * half / 2) @ (1 / w_nodes**2)
edge_scatter = scale * 3 * mean_free_path / 8 * inverse_square
contact = 2 * Rs                      # about one square of spreading at each end
anisotropy = 0.10                     # relative spread of single-crystal resistivity
current = 10.0                        # uA
oxide, k_oxide, temp_coef = 100.0, 1.4, 3e-3       # nm, W/(m K), 1/K
power = (current * const.micro)**2 * R_true
heating = power * oxide * const.nano / (k_oxide * w0 * line_length * const.nano**2)
density = current * const.micro / (w0 * thick * const.nano**2) * 1e-10
print("Some neglected effects, rough sizes")
print(f"one rough edge instead of two: {R_one - R_true:.1f} Ohm")
print(f"contact spreading, one square per end: {contact:.0f} Ohm")
print(f"rho*lambda {rho_lambda:.0e} Ohm m^2, mean free path {mean_free_path:.2f} nm")
print(f"fully diffuse edge scattering: {edge_scatter:.1f} Ohm")
print(f"anisotropy {100 * anisotropy:.0f} %, single crystal: {anisotropy * R_true:.0f} Ohm")
print(f"current {current:.0f} uA, current density {density:.2f} MA/cm2")
print(f"oxide {oxide:.0f} nm, {k_oxide} W/(m K); coefficient {temp_coef:.3f} 1/K")
print(f"heating without lateral spread {heating:.2f} K: {temp_coef * heating * R_true:.2f} Ohm")
print("verified")
```

It prints:

```
Strips with exactly known resistance (all in squares)
k*v     lower      refined    exact      upper
1.000   1.537056   1.569765   1.570796   1.574370
solver on the first strip: 1.5707963 to 1.5707963 squares
0.500   3.128000   3.141576   3.141593   3.141912
0.250   6.276749   6.283185   6.283185   6.283222
0.125  12.563196  12.566371  12.566371  12.566375
(upper-exact)/(upper-lower): 0.09576 0.02298 0.00571 0.00143
Taper, width 1 to 2 over length 2 (squares)
lower 1.38629, solver 1.40997 to 1.41000, upper 1.41518
refined formula, not valid here: 1.41469
Titanium line, inputs
mean width 40 nm, width amplitude 8 nm, period 100 nm
length 1000 nm, thickness 20 nm
resistivity (rough) 80 uOhm cm, sheet resistance 40.00 Ohm
largest |w'| 0.5027, k times mean width 2.513
Titanium line, results
straight line of mean width  1000.00 Ohm
lower bound                  1020.62 Ohm = 25.5155 squares
refined lower bound          1030.02 Ohm
computed resistance          1030.17 Ohm = 25.7544 squares
upper bound                  1031.26 Ohm = 25.7814 squares
slope term (upper - lower)   10.64 Ohm
remainder D times Rs         1.24 Ohm
gap of bounds / lower bound  1.04 %
position of R between bounds 0.898
same w(x), one rough edge    1050.56 Ohm
its own upper bound          1063.16 Ohm
Some neglected effects, rough sizes
one rough edge instead of two: 20.4 Ohm
contact spreading, one square per end: 80 Ohm
rho*lambda 1e-15 Ohm m^2, mean free path 1.25 nm
fully diffuse edge scattering: 12.5 Ohm
anisotropy 10 %, single crystal: 103 Ohm
current 10 uA, current density 1.25 MA/cm2
oxide 100 nm, 1.4 W/(m K); coefficient 0.003 1/K
heating without lateral spread 0.18 K: 0.57 Ohm
verified
```
